# Volume deformation potential of a two-centre polar bond: test program

```python
"""
Result under test: for a two-orbital polar bond with hopping t ~ d**-2 and
a fixed site offset, the bond splitting Eg obeys
    a_g = dEg/dln(volume) = -(2/3) * alpha_c**2 * Eg,   alpha_c = 2 t / Eg.
Symbols: t hopping (eV), offset = difference of site energies (eV),
d bond length (nm), alpha_c covalency, alpha_p = offset/Eg polarity,
V1 = coupling between hybrids on one atom (eV), u = ln(volume/volume0).
Eg is the bonding-antibonding splitting, not the crystal's band gap.
"""
import numpy as np
from scipy.linalg import eigh


def bond_matrix(t, offset):
    return np.array([[offset / 2, -t], [-t, -offset / 2]])


def bond_gap(t, offset):
    levels = np.linalg.eigvalsh(bond_matrix(t, offset))
    return levels[1] - levels[0]


def gap_at_volume(u, t, offset, n=2.0, s=0.0):
    """Hopping scales as d**-n and offset as d**-s; d = exp(u/3)."""
    stretch = np.exp(u / 3)
    return bond_gap(t * stretch**-n, offset * stretch**-s)


def slope(function, h=1e-4):
    return (function(h) - function(-h)) / (2 * h)


def curvature(function, h=1e-3):
    return (function(h) - 2 * function(0.0) + function(-h)) / h**2


def formula(t, offset):
    eg = np.sqrt(4 * t**2 + offset**2)
    return -2 * (2 * t / eg)**2 * eg / 3


# Bond: eigenvalue derivatives against the derived formulas
for t, offset in [(2.0, 0.0), (2.2, 2.4), (1.0, 5.0), (0.3, 6.0)]:
    eg = bond_gap(t, offset)
    ac, ap = 2 * t / eg, offset / eg
    vector = np.linalg.eigh(bond_matrix(t, offset))[1][:, 0]
    assert abs(2 * vector[0] * vector[1] - ac) < 1e-10
    assert abs(slope(lambda x: bond_gap(t + x, offset)) - 2 * ac) < 1e-6
    a_num = slope(lambda u: gap_at_volume(u, t, offset))
    assert abs(a_num - formula(t, offset)) < 1e-6
    c_num = curvature(lambda u: gap_at_volume(u, t, offset))
    assert abs(c_num - 4 / 9 * ac**2 * (2 - ac**2) * eg) < 1e-4
    for n, s in [(3.0, 0.0), (2.0, 1.0), (2.5, 0.7)]:
        general = slope(lambda u: gap_at_volume(u, t, offset, n, s))
        assert abs(general + (n * ac**2 + s * ap**2) * eg / 3) < 1e-6

# At fixed hopping a larger offset widens the gap but weakens its response
offsets = [0.0, 2.0, 4.0, 8.0]
gaps = [bond_gap(2.2, x) for x in offsets]
responses = [abs(slope(lambda u: gap_at_volume(u, 2.2, x))) for x in offsets]
assert np.all(np.diff(gaps) > 0) and np.all(np.diff(responses) < 0)

# Example parameters: round model values; the hopping and the offset are
# well below those of common tight-binding sets for GaAs
t0, offset0, d0, V1 = 2.2, 2.4, 0.245, 0.9
Eg = bond_gap(t0, offset0)
alpha_c, alpha_p = 2 * t0 / Eg, offset0 / Eg
a_g = formula(t0, offset0)
a_numeric = slope(lambda u: gap_at_volume(u, t0, offset0))
curve = curvature(lambda u: gap_at_volume(u, t0, offset0))

# Four tetrahedral bonds under a homogeneous strain and internal displacement
directions = np.array([[1, 1, 1], [1, -1, -1],
                       [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)


def four_lengths(strain, shift=np.zeros(3)):
    bonds = d0 * directions @ (np.eye(3) + strain).T + shift
    return np.linalg.norm(bonds, axis=1)


def four_gaps(strain, shift=np.zeros(3)):
    lengths = four_lengths(strain, shift)
    return np.array([bond_gap(t0 * (d0 / d)**2, offset0) for d in lengths])


general_strain = np.array([[0.6, 0.2, -0.1], [0.2, -0.3, 0.4],
                           [-0.1, 0.4, 0.5]])
internal = d0 * np.array([0.10, -0.20, 0.15])
bond_slopes = slope(lambda h: four_gaps(h * general_strain, h * internal))
assert abs(bond_slopes.mean() - a_g * np.trace(general_strain)) < 1e-5
assert np.ptp(bond_slopes) > 0.1  # single bonds do differ

# (001) film
e_in, c_ratio = -0.01, 0.45
e_out = -2 * c_ratio * e_in
film = np.diag([e_in, e_in, e_out])
dilatation = np.trace(film)
film_slopes = slope(lambda h: four_gaps(h * film))
assert np.allclose(film_slopes, a_g * dilatation, atol=1e-7)
linear_shift = a_g * dilatation
full_shift = four_gaps(film).mean() - Eg
remainder = full_shift - linear_shift
half_remainder = four_gaps(film / 2).mean() - Eg - linear_shift / 2
assert abs(remainder / half_remainder - 4) < 0.2  # second order in strain


# Zone-centre crystal: four hybrids per atom, eight electrons per cell
def crystal_gap(u):
    t = t0 * np.exp(-2 * u / 3)
    same_atom = -V1 * (np.ones((4, 4)) - np.eye(4))
    upper = same_atom + offset0 / 2 * np.eye(4)
    lower = same_atom - offset0 / 2 * np.eye(4)
    h = np.block([[upper, -t * np.eye(4)], [-t * np.eye(4), lower]])
    levels = np.linalg.eigvalsh(h)
    return levels[4] - levels[3]


band_gap = crystal_gap(0.0)
a_band = slope(crystal_gap)
wrong_a = -2 * alpha_c**2 * band_gap / 3
assert abs(band_gap - (Eg - 4 * V1)) < 1e-10
assert abs(a_band - a_g) < 1e-6
assert abs(a_band - wrong_a) > 1.0

# Neglected effects: changed scaling laws
a_offset = slope(lambda u: gap_at_volume(u, t0, offset0, 2.0, 1.0))
a_cubic = slope(lambda u: gap_at_volume(u, t0, offset0, 3.0, 0.0))

# Neglected overlap: hopping is reset so that the reference gap is unchanged.
# The overlap is assumed to fall as d**-2, like the hopping. The larger |a_g|
# depends on this law: a constant overlap would make |a_g| smaller instead.
overlap0 = 0.5
q = 1 - overlap0**2
t_overlap = np.sqrt((Eg * q / 2)**2 - q * (offset0 / 2)**2)


def overlap_gap(u):
    scale = np.exp(-2 * u / 3)
    metric = np.array([[1, overlap0 * scale], [overlap0 * scale, 1]])
    levels = eigh(bond_matrix(t_overlap * scale, offset0), metric,
                  eigvals_only=True)
    return levels[1] - levels[0]


assert abs(overlap_gap(0.0) - Eg) < 1e-10
a_overlap = slope(overlap_gap)

# Neglected shear splitting of the spin-3/2 valence edge, split-off band omitted
b_shear = -2.0
m = np.array([1.5, 0.5, -0.5, -1.5])
J_z = np.diag(m).astype(complex)
J_plus = np.diag(np.sqrt(15 / 4 - m[1:] * (m[1:] + 1)), 1)
J_x = (J_plus + J_plus.T) / 2
J_y = (J_plus - J_plus.T) / (2j)
H_shear = sum(b_shear * e * (J @ J - 5 / 4 * np.eye(4))
              for J, e in zip([J_x, J_y, J_z], np.diag(film)))
edge = np.linalg.eigvalsh(H_shear)
splitting = edge[-1] - edge[0]
assert abs(splitting - 2 * abs(b_shear * (e_out - e_in))) < 1e-10

# Neglected thermal expansion and rough comparison with measurement
expansion, warming, a_measured = 6e-6, 300.0, -8.0
thermal_shift = a_g * 3 * expansion * warming

print("INPUTS (round model values)")
print(f"hopping t0 = {t0:.2f} eV")
print(f"site offset = {offset0:.2f} eV")
print(f"bond length d0 = {d0:.4f} nm")
print(f"same-atom coupling V1 = {V1:.2f} eV")
print(f"in-plane strain = {100 * e_in:.3f} %")
print(f"C12/C11 = {c_ratio:.2f} (no unit)")
print("BOND")
print(f"bond splitting Eg = {Eg:.4f} eV")
print(f"covalency alpha_c = {alpha_c:.4f} (no unit)")
print(f"alpha_c squared = {alpha_c**2:.4f} (no unit)")
print(f"polarity alpha_p = {alpha_p:.4f} (no unit)")
print(f"a_g, formula = {a_g:.5f} eV")
print(f"a_g, eigenvalue differences = {a_numeric:.5f} eV")
print(f"second derivative in ln volume = {curve:.4f} eV")
print("OFFSET TREND AT t = 2.2 eV")
for x, g, r in zip(offsets, gaps, responses):
    print(f"offset {x:.1f} eV: Eg = {g:.3f} eV, |a_g| = {r:.3f} eV")
print("(001) FILM")
print(f"normal strain = {100 * e_out:.3f} %")
print(f"dilatation = {100 * dilatation:.3f} %")
print(f"strained bond length = {four_lengths(film)[0]:.5f} nm")
print(f"linear gap shift = {1000 * linear_shift:.3f} meV")
print(f"shift from strained bonds = {1000 * full_shift:.3f} meV")
print(f"nonlinear remainder = {1000 * remainder:.3f} meV")
print("ZONE-CENTRE CRYSTAL")
print(f"fundamental gap = {band_gap:.4f} eV")
print(f"its deformation potential = {a_band:.4f} eV")
print(f"wrong value if band gap is inserted = {wrong_a:.4f} eV")
print("NEGLECTED EFFECTS")
print(f"a_g with offset ~ 1/d = {a_offset:.3f} eV")
print(f"a_g with hopping ~ 1/d^3 = {a_cubic:.3f} eV")
print(f"overlap used = {overlap0:.2f} (no unit)")
print(f"hopping reset with overlap = {t_overlap:.3f} eV")
print(f"a_g with overlap scaled like hopping, same Eg = {a_overlap:.3f} eV")
print(f"shear potential, rough input = {b_shear:.1f} eV")
print(f"valence-edge splitting = {1000 * splitting:.1f} meV")
print(f"rise of upper valence edge = {1000 * edge[-1]:.1f} meV")
print(f"linear expansion, rough input = {expansion:.1e} 1/K")
print(f"temperature rise = {warming:.0f} K")
print(f"gap shift by expansion = {1000 * thermal_shift:.1f} meV")
print(f"measured direct-gap a, rough input = {a_measured:.0f} eV")
print(f"rough measured/model ratio = {a_measured / a_g:.1f} (no unit)")
print(f"film shift with rough a = {1000 * a_measured * dilatation:.0f} meV")
print("all assertions hold")
```

Output:

```
INPUTS (round model values)
hopping t0 = 2.20 eV
site offset = 2.40 eV
bond length d0 = 0.2450 nm
same-atom coupling V1 = 0.90 eV
in-plane strain = -1.000 %
C12/C11 = 0.45 (no unit)
BOND
bond splitting Eg = 5.0120 eV
covalency alpha_c = 0.8779 (no unit)
alpha_c squared = 0.7707 (no unit)
polarity alpha_p = 0.4789 (no unit)
a_g, formula = -2.57516 eV
a_g, eigenvalue differences = -2.57516 eV
second derivative in ln volume = 2.1104 eV
OFFSET TREND AT t = 2.2 eV
offset 0.0 eV: Eg = 4.400 eV, |a_g| = 2.933 eV
offset 2.0 eV: Eg = 4.833 eV, |a_g| = 2.670 eV
offset 4.0 eV: Eg = 5.946 eV, |a_g| = 2.170 eV
offset 8.0 eV: Eg = 9.130 eV, |a_g| = 1.414 eV
(001) FILM
normal strain = 0.900 %
dilatation = -1.100 %
strained bond length = 0.24411 nm
linear gap shift = 28.327 meV
shift from strained bonds = 28.192 meV
nonlinear remainder = -0.134 meV
ZONE-CENTRE CRYSTAL
fundamental gap = 1.4120 eV
its deformation potential = -2.5752 eV
wrong value if band gap is inserted = -0.7255 eV
NEGLECTED EFFECTS
a_g with offset ~ 1/d = -2.958 eV
a_g with hopping ~ 1/d^3 = -3.863 eV
overlap used = 0.50 (no unit)
hopping reset with overlap = 1.566 eV
a_g with overlap scaled like hopping, same Eg = -4.207 eV
shear potential, rough input = -2.0 eV
valence-edge splitting = 76.0 meV
rise of upper valence edge = 38.0 meV
linear expansion, rough input = 6.0e-06 1/K
temperature rise = 300 K
gap shift by expansion = -13.9 meV
measured direct-gap a, rough input = -8 eV
rough measured/model ratio = 3.1 (no unit)
film shift with rough a = 88 meV
all assertions hold
```
